Fluorination mass gain in steady thermal atomic layer etching of alumina

**Problem**

An alumina film on a quartz-crystal microbalance is etched by repeated cycles of two gas exposures, with a purge after each. In the first half-cycle, HF turns the top of the film into aluminium fluoride, and the film becomes heavier. In the second, trimethylaluminium, Al(CH3)3, carries the fluoride away as a volatile product, and the film becomes lighter than it was at the start.

Let G be the mass gained in the HF half-cycle, D the mass lost in the second half-cycle, and L = D − G the net mass lost per cycle. All three are counted positive and taken per unit area. Assume that

- the oxide is Al2O3, and the layer removed has first been converted fully to AlF3;
- all the fluoride is removed in each cycle, and the second half-cycle takes nothing else from the film;
- no HF, water or ligand remains on the film when its mass is read after either purge;
- AlF3 does not evaporate during the HF half-cycle.

(a) Show that G = 0.647 L. (b) Find G and D for a film of density 3.0 g/cm³ that loses 0.050 nm per cycle. (c) Find what happens to the ratio when the fluoride is removed incompletely, and when HF or water is retained.

**A first estimate by scaling**

Suppose that mass simply scales with the number of atoms. One unit of Al2O3 has 5 atoms. Its two aluminium atoms end up in two units of AlF3, which have 8 atoms. Fluorination therefore adds 3 atoms for every 5 that the cycle finally removes:

G/L ≈ (8 − 5)/5 = 0.6

The amount of oxide has cancelled, so the ratio should not depend on the etch per cycle. The scale of L follows from thickness times density:

L = (0.050 × 10⁻⁷ cm)(3.0 g/cm³) = 1.5 × 10⁻⁸ g/cm² = 15.0 ng/cm²

The estimated gain is then 0.6 × 15.0 = 9.0 ng/cm².

**Exact solution**

Aluminium stays in the film during the HF half-cycle, so one Al2O3 yields two AlF3. These hold six fluorine atoms, which need six HF. The six hydrogen atoms leave with the three oxygen atoms as three water molecules:

Al2O3 + 6 HF → 2 AlF3 + 3 H2O

Let n be the moles of Al2O3 converted per unit area, and write M for molar mass. The solid changes from n Al2O3 to 2n AlF3, so

G = n [2M(AlF3) − M(Al2O3)]

Writing out the atoms shows where the gain comes from:

G = n [2M(Al) + 6M(F) − 2M(Al) − 3M(O)] = 3n [2M(F) − M(O)]

Each oxygen atom is replaced by two fluorine atoms. With M(F) = 18.998 g/mol and M(O) = 15.999 g/mol, the gain per mole of oxide is 3 × (37.996 − 15.999) ≈ 65.99 g/mol.

In the second half-cycle the fluoride leaves by ligand exchange:

AlF3 + 2 Al(CH3)3 → 3 AlF(CH3)2

The product is a gas. Of the three aluminium atoms in the three product molecules, two came from the reagent, so the film loses one AlF3 each time the reaction occurs. Removing all 2n moles of fluoride costs the film

D = 2n M(AlF3)

The net loss is

L = D − G = 2n M(AlF3) − 2n M(AlF3) + n M(Al2O3) = n M(Al2O3)

The fluorine has entered and left, and what is missing at the end is oxide. Dividing G by L cancels n:

r ≡ G/L = 2M(AlF3)/M(Al2O3) − 1 = 2(83.977)/101.960 − 1 = 0.647

This proves (a). Thickness, density and the rate of fluorination do not appear in r. From D = G + L it also follows that D/L = 1 + r = 1.647.

For (b), the net loss of 15.0 ng/cm² gives

G = 0.6472 × 15.00 = 9.71 ng/cm²

D = 9.71 + 15.00 = 24.71 ng/cm²

The amount of oxide removed is n = 15.00/101.960 = 0.1471 nmol/cm², or 0.886 units of Al2O3 per nm². If a monolayer is defined as the two-thirds power of the number of units per volume, it holds 6.80 units per nm². One cycle thus removes about 0.13 of a monolayer, and 0.050 nm is an average over the surface rather than the height of a complete atomic layer.

**Comparison of the two**

The estimate of 0.6 lies about 7% below the exact ratio. This closeness owes something to two errors of opposite sign. Start with all atoms as heavy as oxygen, which gives 0.6. Restoring the true mass of aluminium raises the oxide mass from 5 × 15.999 = 80.0 to 102.0 g/mol, while the gain stays at 3 × 15.999 = 48.0 g/mol. The ratio falls to 48.0/102.0 = 0.471. Restoring the true mass of fluorine adds 6 × (18.998 − 15.999) = 18.0 g/mol to the gain, and the ratio rises to 66.0/102.0 = 0.647.

In the example the estimate misses 0.71 ng/cm² of the gain. One HF molecule per nm² weighs 3.32 ng/cm², so this error would pass for about 0.2 retained HF per nm². Atom counting gives the size of the effect, but a search for retained species needs the exact ratio.

**Incomplete removal of fluoride**

For the first part of (c), let the second half-cycle remove a fraction η of the fluoride present. On fresh oxide the first cycle converts n moles, so G is as before, but now D = 2ηn M(AlF3). Since 2M(AlF3) = (1 + r) M(Al2O3) and G = r n M(Al2O3),

L = n M(Al2O3) [η(1 + r) − r]

G/L = r/[η(1 + r) − r]  (first cycle)

For η = 0.60 this is 1.90, almost three times r. For η below r/(1 + r) = 0.39 the bracket is negative, and the film ends its first cycle heavier than it began.

Fluoride left behind adds to the next cycle's inventory. Once that inventory repeats from cycle to cycle, the fluoride removed must equal the fluoride formed. Then D = 2n M(AlF3) again, with n now the steady amount converted, and G/L returns to r. Complete removal is therefore sufficient for the result but not necessary: a constant residue does no harm, whereas a growing one raises the ratio (while the film still loses mass) and a shrinking one lowers it.

The etch per cycle can still change. As a model, let fluoride grow at a rate inversely proportional to its thickness. Measure the fluoride by the moles of oxide from which it formed, f before the HF exposure and f + n after it. Integrating the rate over one exposure gives

(f + n)² = f² + a²

where a is the amount converted on a fluoride-free surface. Steadiness requires η(f + n) = n, so f + n = n/η and f = n(1 − η)/η. Inserting these,

n² [1 − (1 − η)²]/η² = a²

The bracket equals 2η − η² = η(2 − η), and therefore

n = a √[η/(2 − η)]

With η = 0.60 and the same HF exposure, n/a = √(0.60/1.40) = 0.655, and the net loss falls from 15.00 to 9.82 ng/cm². Cycling an inventory of atoms numerically under this growth law gives the same loss, with a ratio of 1.898 in the first cycle and 0.6472 in the steady state. The growth law is only an illustration: the fluoride here never exceeds about 0.15 of a monolayer, too little for a thickness-limited law to be taken literally. The steady loss depends on the law chosen. It stays at 15.00 ng/cm² if conversion does not depend on the residue, and is 9.00 ng/cm² if each exposure refills the fluoride to the fixed amount a. The steady ratio is r in every case.

**Retained HF and water**

Now remove all the fluoride again and hold the oxide converted per cycle fixed, at a mass L₀ = 15.00 ng/cm². Suppose that h moles of HF per unit area stay on the film after the first purge and leave during the second half-cycle, either intact or as volatile products. They add h M(HF) to both G and D, and L = D − G is unchanged:

G/L = r + h M(HF)/L₀

One molecule per nm² is 0.1661 nmol/cm². For HF the ratio becomes 0.647 + 3.32/15.00 = 0.869. The shift is large because so little oxide is removed: the cycle consumes 6 × 0.886 = 5.3 HF per nm², so one more is a considerable addition.

Water held at the same coverage and later driven off intact weighs 2.99 ng/cm² and gives 0.847. The ratio alone would hardly tell it from HF. Water can also react with the second reagent and deposit alumina:

3 H2O + 2 Al(CH3)3 → Al2O3 + 6 CH4

Then w moles of water raise G by w M(H2O) and lower L by w M(Al2O3)/3, which is 5.64 ng/cm² here:

G/L = (9.71 + 2.99)/(15.00 − 5.64) = 1.36

The same coverage of water can thus shift the ratio by 0.20 or by 0.71, depending on its fate.

**Other departures**

Methyl groups left by trimethylaluminium and exchanged by HF have a weaker effect per group. If HF exchanges each for a fluorine atom in the next cycle, and the same number is left again afterwards, G rises by M(F) − M(CH3) = 3.96 g per mole of groups. At one group per nm² this is 0.66 ng/cm², and the ratio is 0.691. The shift is proportional to coverage, so five groups per nm² give 0.867, as much as one retained HF per nm². If the groups instead sit in adsorbed AlF(CH3)2 that desorbs during the HF half-cycle, G falls, and one group per nm² brings the ratio down to 0.226.

A ratio below r arises if oxygen leaves in the second half-cycle instead of the first. If a fraction x of the oxygen remains in the converted layer and is removed with it, the number of exchanges falls by the factor 1 − x while L is unchanged, so G/L = r(1 − x). For x = 0.10 this is 0.583. The ligand exchange written above does not remove oxygen. If the oxygen stays on the film until a later HF exposure turns it into water, the steady ratio is again r, because six fluorine atoms still enter and three oxygen atoms still leave in the HF half-cycle for every Al2O3 lost.

**The real process**

The inputs are round numbers in the regime of amorphous alumina etched with HF and trimethylaluminium near 570 K, where removal of some hundredths of a nanometre per cycle is a rough typical value. Under the ideal assumptions the density affects G and D separately, but not their ratio to L. With a species retained at fixed coverage it does enter, through L: at 0.050 nm per cycle, one HF per nm² gives 0.90 at 2.6 g/cm³ and 0.84 at 3.4 g/cm³. The ratio is sensitive to HF or water that is still on the film after the first purge and gone after the second, and equally to methyl groups left by trimethylaluminium at a coverage of several per nm². The coverage of one molecule per nm² is an illustration, not a measured value, yet it would move the ratio from 0.647 to about 0.85 or 0.87 even if the species left without depositing oxide. A measured steady ratio well above 0.647 is therefore consistent with retained species, but does not identify them. Before it is read in this way, accumulating fluoride must be excluded, since it also raises the ratio as long as the film still loses mass over the cycle. Masses that repeat from cycle to cycle are needed but do not exclude it: if a fixed amount is converted and a fixed 0.9 of that amount is removed, G and D repeat exactly with G/L = 0.775 while the residue grows steadily. The remaining values are listed in the numerical output.

Numbers as computed

```
Molar masses and ratio
  M(O) = 15.999 g/mol
  M(F) = 18.998 g/mol
  M(Al) = 26.982 g/mol
  M(HF) = 20.006 g/mol
  M(H2O) = 18.015 g/mol
  M(CH3) = 15.035 g/mol
  M(Al2O3) = 101.960 g/mol
  M(AlF3) = 83.977 g/mol
  gain per mole of Al2O3 converted = 65.993 g/mol
  removal loss per mole of Al2O3 = 167.953 g/mol
  r = gain / net loss = 0.6472
  removal loss / net loss = 1.6472
Worked example
  etch per cycle = 0.050 nm
  film density = 3.0 g/cm3
  net loss per cycle = 15.00 ng/cm2
  fluorination gain = 9.71 ng/cm2
  removal loss = 24.71 ng/cm2
  Al2O3 removed = 0.1471 nmol/cm2
  Al2O3 units removed = 0.886 per nm2
  Al2O3 units in a monolayer = 6.80 per nm2
  fraction of a monolayer = 0.130
Partial fluoride removal (film inventory)
  fraction removed per cycle = 0.60
  gain / net loss, first cycle = 1.898
  gain / net loss, steady = 0.6472
  net loss, steady = 9.82 ng/cm2
Neglected effects
  assumed coverage = 0.1661 nmol/cm2 (1 per nm2)
  mass of retained HF = 3.32 ng/cm2
  mass of retained water = 2.99 ng/cm2
  alumina redeposited by that water = 5.64 ng/cm2
  extra gain from methyl exchange = 0.66 ng/cm2
  assumed fraction of oxygen left = 0.10
  gain / net loss, HF retained = 0.869
  gain / net loss, water retained, leaves intact = 0.847
  gain / net loss, water retained, reacts with TMA = 1.357
  gain / net loss, methyl left by TMA = 0.691
  gain / net loss, oxygen left in removed layer = 0.583
```
